# Resistivity times mean free path for a cylindrical Fermi surface

A crystal is built of identical conducting layers, stacked along \(z\) at a spacing \(c\). Here \(c\) is a length, not the speed of light. Electrons do not hop between layers, so the band energy \(\varepsilon(\mathbf k)\) does not depend on \(k_z\). The only Fermi surface is a circular cylinder of radius \(k_F\) with its axis along \(k_z\). It fills the height \(2\pi/c\) of the Brillouin zone, and each \(\mathbf k\) holds two spin states.

The elementary charge is \(e>0\), so an electron has charge \(-e\). SI units are used. The sample is a bulk crystal in a weak, steady electric field \(\mathcal E\) along the in-plane direction \(x\), without a magnetic field. Parts (e) to (g) relax some of these assumptions.

The numerical example has \(k_F=9.5\ \mathrm{nm^{-1}}\), \(c=0.60\) nm, in-plane resistivity \(\rho=3.0\ \mathrm{\mu\Omega\,cm}\) at 300 K and effective mass \(m=1.5\) electron masses. These are rough typical values in the regime of the layered oxide PdCoO₂, a metal of interest for narrow interconnects.

## (a) Conductivity as an integral over the Fermi surface

**Question.** Let collisions return the occupation \(f\) to its equilibrium value \(f_0(\varepsilon)\) at the rate \(1/\tau(\mathbf k)\). Express the low-temperature conductivity \(\sigma_{xx}\) as an integral over the Fermi surface.

**Solution.** The field changes the wave vector according to \(\hbar\dot k_x=-e\mathcal E\). In a uniform steady state the Boltzmann equation reads

\[
-\frac{e\mathcal E}{\hbar}\frac{\partial f}{\partial k_x}=-\frac{f-f_0}{\tau}.
\]

To first order in \(\mathcal E\), \(f\) on the left may be replaced by \(f_0\). The velocity is \(\mathbf v=\nabla_{\mathbf k}\varepsilon/\hbar\), so \(\partial f_0/\partial k_x=\hbar v_x f_0'\), where the prime means \(d/d\varepsilon\). Therefore

\[
f-f_0=e\mathcal E\tau v_x f_0'=-e\mathcal E\,\tau v_x\,(-f_0').
\]

The last form is convenient because \(-f_0'\) is positive. The minus sign says that electrons moving along the field are depleted, as their negative charge requires.

The current density is \(-e\) times the velocity, summed over occupied states. The equilibrium part carries no current, because \(\varepsilon(-\mathbf k)=\varepsilon(\mathbf k)\) makes opposite velocities cancel. With a factor 2 for spin,

\[
j_x=-2e\int\!\frac{d^3k}{(2\pi)^3}\,v_x(f-f_0)
=\mathcal E\;2e^2\!\int\!\frac{d^3k}{(2\pi)^3}\,(-f_0')\,v_x^2\tau .
\]

The factor multiplying \(\mathcal E\) is \(\sigma_{xx}\). Now divide \(\mathbf k\) space into surfaces of constant energy. If \(dk_\perp\) is the distance between neighbouring surfaces, then \(d\varepsilon=\hbar|\mathbf v|\,dk_\perp\), and

\[
d^3k=dS\,dk_\perp=\frac{dS\,d\varepsilon}{\hbar|\mathbf v|}.
\]

At low temperature \(-f_0'\) is a narrow peak of unit area at the Fermi energy \(\varepsilon_F\). The energy integral then selects the Fermi surface. Since \(2/(2\pi)^3=1/(4\pi^3)\),

\[
\sigma_{xx}=\frac{e^2}{4\pi^3\hbar}\int dS\,\frac{v_x^2\tau}{|\mathbf v|}.
\]

This semiclassical description needs a mean free path much longer than \(1/k_F\).

## (b) The product for a circular cylinder

**Question.** Let the mean free path \(\lambda=|\mathbf v|\tau\) be the same everywhere on the Fermi surface. Find \(\rho\lambda\), and evaluate it and \(\lambda\) for the example.

**Solution.** The velocity is normal to the Fermi surface, hence radial. At polar angle \(\phi\), \(v_x=v\cos\phi\), and

\[
\frac{v_x^2\tau}{|\mathbf v|}=v\tau\cos^2\phi=\lambda\cos^2\phi .
\]

The speed has dropped out. With the surface element \(dS=k_F\,d\phi\,dk_z\),

\[
\sigma_{xx}=\frac{e^2\lambda k_F}{4\pi^3\hbar}
\int_0^{2\pi}\!\cos^2\phi\,d\phi\int_{-\pi/c}^{\pi/c}\!dk_z
=\frac{e^2\lambda k_F}{4\pi^3\hbar}\;\pi\;\frac{2\pi}{c}
=\frac{e^2k_F\lambda}{2\pi\hbar c}.
\]

Since \(2\pi\hbar=h\), this is \(e^2k_F\lambda/(hc)\). The direction \(y\) gives the same value, and \(\sigma_{xy}\) vanishes because \(\int_0^{2\pi}\cos\phi\sin\phi\,d\phi=0\). The in-plane resistivity is therefore \(\rho=1/\sigma_{xx}\), and

\[
\boxed{\rho\lambda=\frac{hc}{e^2k_F}}
\]

Neither a mass nor a particular form of the band was used. A larger \(k_F\) gives each layer more current-carrying states, while a larger \(c\) puts fewer layers into a given thickness. Each layer has the sheet conductance \(\sigma_{xx}c=(e^2/h)\,k_F\lambda\).

For the example, \(h/e^2=25812.81\ \Omega\), so

\[
\rho\lambda=\frac{25812.81\ \Omega\times0.60\times10^{-9}\ \mathrm m}{9.5\times10^{9}\ \mathrm{m^{-1}}}
=1.630\times10^{-15}\ \mathrm{\Omega\,m^2}.
\]

In engineering units this is \(163\ \mathrm{\mu\Omega\,cm\,nm}\). Dividing by the resistivity gives

\[
\lambda=\frac{163\ \mathrm{\mu\Omega\,cm\,nm}}{3.0\ \mathrm{\mu\Omega\,cm}}=54\ \mathrm{nm}.
\]

Then \(k_F\lambda\approx516\), so the semiclassical condition holds well.

## (c) The same result from the carrier density

**Question.** For a parabolic in-plane band, find the product again by counting electrons. What are the Fermi speed and the relaxation time in the example?

**Solution.** The cylinder has volume \(\pi k_F^2\times2\pi/c\). With two spins, the density is

\[
n=\frac{2}{(2\pi)^3}\,\pi k_F^2\,\frac{2\pi}{c}=\frac{k_F^2}{2\pi c}.
\]

In the example \(n=23.9\ \mathrm{nm^{-3}}\). A direct count of the allowed \(\mathbf k\) points in a large square layer gives the same value to this accuracy.

For a parabolic band with one relaxation time, the mean velocity \(u\) obeys \(\dot u=-e\mathcal E/m-u/\tau\). In the steady state \(u=-e\mathcal E\tau/m\). The current \(-neu\) then gives \(\sigma=ne^2\tau/m\).

At the Fermi surface \(v_F=\hbar k_F/m\), so \(\tau=\lambda/v_F=m\lambda/(\hbar k_F)\). Substitution gives

\[
\sigma=\frac{k_F^2}{2\pi c}\,\frac{e^2}{m}\,\frac{m\lambda}{\hbar k_F}
=\frac{e^2k_F\lambda}{2\pi\hbar c}=\frac{e^2k_F\lambda}{hc},
\]

in agreement with part (b). At fixed \(\lambda\), a heavier electron responds less to the field, but it is also slower and keeps its acquired momentum for longer. The two effects cancel.

The mass is needed to turn the length into a time. In the example \(v_F=7.33\times10^5\) m/s and

\[
\tau=\frac{54.34\times10^{-9}\ \mathrm m}{7.33\times10^5\ \mathrm{m/s}}=7.4\times10^{-14}\ \mathrm s=74\ \mathrm{fs}.
\]

## (d) Which mean free path enters?

**Question.** Suppose that scattering is elastic and depends on the angle \(\theta\) through which an electron is turned. Let \(W(\theta)\,d\theta\) be the probability of such an event per unit length travelled, with \(W(\theta)=W(-\theta)>0\). Which length is \(\lambda\)?

**Solution.** Write the change of occupation as

\[
f-f_0=-e\mathcal E\,(-f_0')\,g(\phi).
\]

Comparison with part (a) shows that \(g=\lambda\cos\phi\) when a relaxation time applies. In general \(g\) must be found from the balance of field and collisions. Per unit time, collisions bring electrons into the state \(\phi\) from \(\phi+\theta\) and remove them by the reverse process. For elastic scattering with equal forward and reverse rates, the Pauli blocking factors cancel in the difference. The balance is

\[
e\mathcal E\,v\cos\phi\,(-f_0')=v\int_{-\pi}^{\pi}W(\theta)\,[f(\phi+\theta)-f(\phi)]\,d\theta .
\]

Insert the form of \(f\) and divide by \(e\mathcal E v(-f_0')\). The minus sign in the definition of \(g\) reverses the bracket:

\[
\cos\phi=\int_{-\pi}^{\pi}W(\theta)\,[g(\phi)-g(\phi+\theta)]\,d\theta .
\]

Try \(g=\lambda\cos\phi\), and use \(\cos(\phi+\theta)=\cos\phi\cos\theta-\sin\phi\sin\theta\). The sine term integrates to zero because \(W\) is even. What remains is

\[
\frac1\lambda=\int_{-\pi}^{\pi}W(\theta)\,(1-\cos\theta)\,d\theta .
\]

Another solution could differ by a function that the collision integral sends to zero. That integral multiplies the harmonic \(\cos q\phi\) or \(\sin q\phi\) by \(\int W(1-\cos q\theta)\,d\theta\), which is positive for every integer \(q\ge1\). Only a constant could be added, and it carries no current.

So \(\lambda\) is the transport mean free path. The mean distance between collisions is instead \(\ell=1/\int W\,d\theta\). The two agree when scattering is isotropic, because \(\cos\theta\) then averages to zero. When small angles dominate, one collision removes little forward motion and \(\lambda>\ell\).

As a separate illustration, take \(W\propto e^{2\cos\theta}\) with \(\ell=10\) nm. The formula gives \(\lambda=33.1\) nm. Solving the balance equation numerically on a ring of 180 states, and converting the resulting conductivity to a length by part (b), also gives 33.1 nm. Inserting \(\ell\) for \(\lambda\) would make the conductivity too small by a factor of 3.3.

## (e) Temperature and weak hopping between layers

**Question.** For a parabolic in-plane band, find the leading relative change of \(\sigma_{xx}\) caused by (i) thermal smearing and (ii) an interlayer energy \(-2t\cos(k_zc)\). Hold \(\lambda=|\mathbf v|\tau\) and the carrier density fixed. Take \(t=10\) meV in the example.

**Solution for temperature.** The constant-energy surface at \(\varepsilon\) is a cylinder of radius \(k(\varepsilon)=k_F\sqrt{\varepsilon/\varepsilon_F}\). By part (b) it contributes in proportion to its radius, so

\[
\frac{\sigma_{xx}(T)}{\sigma_{xx}(0)}=\int d\varepsilon\,(-f_0')\,\frac{k(\varepsilon)}{k_F}.
\]

The number of states below \(\varepsilon\) is proportional to \(k^2\), hence to \(\varepsilon\), so the density of states is constant. At fixed density the chemical potential then stays at \(\varepsilon_F\), apart from terms of order \(e^{-\varepsilon_F/k_BT}\). Expand \(k\) about \(\varepsilon_F\). The linear term vanishes by symmetry, and the mean of \((\varepsilon-\varepsilon_F)^2\) is \(\pi^2(k_BT)^2/3\). With \(k''(\varepsilon_F)=-k_F/(4\varepsilon_F^2)\),

\[
\frac{\Delta\sigma}{\sigma}=\frac12\,\frac{\pi^2(k_BT)^2}{3}\left(-\frac{1}{4\varepsilon_F^2}\right)
=-\frac{\pi^2}{24}\left(\frac{k_BT}{\varepsilon_F}\right)^2 .
\]

Here \(\varepsilon_F=\hbar^2k_F^2/(2m)=2.29\) eV and \(k_BT=25.9\) meV, so the change is \(-5.2\times10^{-5}\). This is not the full temperature dependence of the resistivity: lattice vibrations change \(\lambda\) itself, which is held fixed here.

**Solution for hopping.** Let \(u=t/\varepsilon_F\). At each \(k_z\) the Fermi line is a circle of radius

\[
k(k_z)=k_F\sqrt{1+2u\cos(k_zc)} .
\]

The average of \(k^2\) over \(k_z\) is still \(k_F^2\), so the density is unchanged at the same Fermi energy. The surface is now tilted. If \(v_r\) is the radial velocity, then \(dS=k\,d\phi\,dk_z\,|\mathbf v|/v_r\). With \(\tau=\lambda/|\mathbf v|\) and \(v_x=v_r\cos\phi\), the integrand of part (a) becomes

\[
dS\,\frac{\lambda v_x^2}{|\mathbf v|^2}
=\lambda\cos^2\phi\;k\,\frac{v_r}{|\mathbf v|}\,d\phi\,dk_z .
\]

Relative to the straight cylinder, \(\sigma_{xx}\) is multiplied by the \(k_z\) average of \((k/k_F)(v_r/|\mathbf v|)\). To second order in \(u\),

\[
\frac{k}{k_F}\simeq1+u\cos(k_zc)-\frac{u^2}{2}\cos^2(k_zc),
\]

whose average is \(1-u^2/4\). The axial velocity is \(v_z=(2tc/\hbar)\sin(k_zc)\). Dividing by \(v_r\simeq\hbar k_F/m\) and using \(\hbar^2/m=2\varepsilon_F/k_F^2\) gives \(v_z/v_r\simeq u\,ck_F\sin(k_zc)\). Since \(v_r/|\mathbf v|\simeq1-v_z^2/(2v_r^2)\), its average is \(1-u^2(ck_F)^2/4\). Together,

\[
\frac{\Delta\sigma}{\sigma}=-\frac{u^2}{4}\left[1+(ck_F)^2\right].
\]

This requires both \(u\) and \(u\,ck_F\) to be small. In the example \(ck_F=5.7\), and the change is \(-1.6\times10^{-4}\). Numerical integration of the conductivity over the full Brillouin zone reproduces both corrections to the digits given here. Both are negligible for the bulk in-plane conductivity. The value \(t=10\) meV is illustrative. It gives a resistivity anisotropy \(\rho_{zz}/\rho_{xx}\simeq\langle v_x^2\rangle/\langle v_z^2\rangle\simeq1/(u\,ck_F)^2\approx1600\). An anisotropy of a few hundred, as reported for PdCoO₂, corresponds in this model to \(t\approx20\) to 30 meV. The hopping correction is then about \(-10^{-3}\), still negligible.

## (f) A Fermi line that is not a circle

**Question.** Replace the cylinder by a prism whose cross-section has perimeter \(P\) and sixfold symmetry, still with uniform \(\lambda\). Find \(\rho\lambda\). How far does a sharp hexagon of the same area move the example?

**Solution.** Let \(\hat{\mathbf n}\) be the in-plane unit normal, which is the direction of the velocity, and \(dl\) the element of length along the Fermi line. Part (a) gives

\[
\sigma_{xx}+\sigma_{yy}=\frac{e^2\lambda}{4\pi^3\hbar}\,\frac{2\pi}{c}\oint dl\,(n_x^2+n_y^2)
=\frac{e^2\lambda P}{2\pi^2\hbar c}.
\]

If the two principal conductivities differed, a rotation by 60° would turn the principal axes to new directions, contrary to the symmetry. They are therefore equal, and each is half the sum:

\[
\sigma_{xx}=\frac{e^2\lambda P}{4\pi^2\hbar c}=\frac{e^2\lambda P}{2\pi hc},
\qquad
\rho\lambda=\frac{2\pi hc}{e^2P}.
\]

For a circle \(P=2\pi k_F\), and part (b) returns. A circle has the smallest perimeter for a given area. At fixed density and spacing, any other shape in this class therefore has a smaller product.

A hexagon whose sides lie at distance \(r\) from the centre has side length \(2r/\sqrt3\), perimeter \(4\sqrt3\,r\) and area \(2\sqrt3\,r^2\). Setting the area equal to \(\pi k_F^2\) gives \(r=k_F\sqrt{\pi/(2\sqrt3)}\), and

\[
\frac{P}{2\pi k_F}=\frac{4\sqrt3}{2\pi}\sqrt{\frac{\pi}{2\sqrt3}}
=\sqrt{\frac{2\sqrt3}{\pi}}=1.050 .
\]

The product falls from 163 to \(155\ \mathrm{\mu\Omega\,cm\,nm}\), a decrease of about 5% relative to the circular value. Integration over the Brillouin zone for the hexagonal prism gives the same rounded value.

## (g) A narrow line

**Question.** A line of width \(w=20\) nm runs along \(x\), with its layers parallel to its top and bottom faces. Its sidewalls at \(y=0\) and \(y=w\) scatter diffusely, so electrons leave them with the equilibrium distribution. Take isotropic scattering inside the metal and the circular cylinder of part (b). Find the resistivity of the line, and its limits for wide and narrow lines.

**Solution.** The top and bottom faces have no effect in this model, because \(v_z=0\) and no electron moves towards them. This holds only without interlayer hopping. With the \(t=10\) meV of part (e), diffuse top and bottom faces would add about 2% to the resistivity of a line 20 nm thick and about 9% for a thickness of 5 nm. These figures grow roughly in proportion to \(t\), to about 4% and 19% at \(t=20\) meV. They are rough, because they treat the motion along \(z\) semiclassically, while at \(t=10\) meV \(t\tau/\hbar\approx1\) and \(v_z\tau\) is at most about two layer spacings. Between the sidewalls the Boltzmann equation gains the term \(v_y\,\partial f/\partial y\). With \(g\) defined as in part (d),

\[
\lambda\sin\phi\,\frac{\partial g}{\partial y}+g=\lambda\cos\phi .
\]

For \(\sin\phi>0\) the electron comes from the wall at \(y=0\), where \(g=0\). Let \(a=\lambda|\sin\phi|\). The solution is

\[
g=\lambda\cos\phi\,\left(1-e^{-y/a}\right).
\]

Electrons with \(\sin\phi<0\) have the same solution measured from the other wall. Since \(g\) changes sign under \(\phi\to\pi-\phi\), it sums to zero over angle. No charge accumulates, and isotropic scattering adds no further term. Averaging over the width multiplies the bulk contribution by

\[
\frac1w\int_0^w\left(1-e^{-y/a}\right)dy=1-\frac aw\left(1-e^{-w/a}\right).
\]

The current weights each direction by \(\cos^2\phi\), whose integral over a quarter circle is \(\pi/4\). Hence

\[
\frac{\sigma_{\rm line}}{\sigma}=\frac4\pi\int_0^{\pi/2}\!d\phi\,\cos^2\phi
\left[1-\frac aw\left(1-e^{-w/a}\right)\right].
\]

For the example this ratio is 0.419. Stepwise numerical solution of the differential equation across the line gives the same value. The resistivity of the line is

\[
\rho_{\rm line}=\frac{3.00}{0.419}\ \mathrm{\mu\Omega\,cm}=7.2\ \mathrm{\mu\Omega\,cm}.
\]

**Wide line.** If \(w\gg\lambda\), the exponential is negligible. Since \(\int_0^{\pi/2}\cos^2\phi\sin\phi\,d\phi=1/3\),

\[
\frac{\sigma_{\rm line}}{\sigma}\simeq1-\frac{4\lambda}{3\pi w},
\qquad
\rho_{\rm line}\simeq\rho+\frac{4}{3\pi}\,\frac{\rho\lambda}{w}.
\]

The added resistivity scales with the product \(\rho\lambda\), not with \(\rho\) alone. The coefficient \(4/(3\pi)=0.42\) belongs to the circular Fermi line with isotropic scattering. For the sharp hexagon of part (f) it is 0.29 or 0.50, depending on whether the line runs along a facet normal or towards a corner. For the forward-peaked scattering of part (d) it is about 0.35 at the same transport \(\lambda\).

**Narrow line.** If \(w\ll\lambda\), most directions have \(a\gg w\), and expansion of the exponential reduces the bracket to \(w/(2a)\). The integral is then dominated by small angles, down to \(\phi\sim w/\lambda\), where the expansion stops. To leading logarithm,

\[
\frac{\sigma_{\rm line}}{\sigma}\simeq\frac{2w}{\pi\lambda}\ln\frac{\lambda}{w},
\qquad
\rho_{\rm line}\simeq\frac{\pi\,\rho\lambda}{2w\ln(\lambda/w)} .
\]

Again the product sets the scale, and \(\lambda\) enters separately through the logarithm alone. The leading logarithm is approached slowly. The next term replaces \(\ln(\lambda/w)\) by \(\ln(\lambda/w)+0.62\), and at \(\lambda/w=10\) the full integral gives a conductivity 29% above the leading form. The logarithm comes from directions close to the line axis and needs a curved Fermi line; flat facets remove it. For the sharp hexagon the narrow-line resistivity tends to \(\rho\lambda/w\) when the line runs towards a corner. Along a facet normal it tends to \(3\rho/2\), because two facets send electrons parallel to the walls, and the product then does not set the scale. The example, with \(\lambda/w\approx2.7\), lies between the limits and needs the full integral.

**Comparison with the real material.** PdCoO₂ has a single, nearly cylindrical Fermi surface with a rounded hexagonal section, and an in-plane resistivity of roughly \(3\ \mathrm{\mu\Omega\,cm}\) at room temperature. The spacing \(c\) must be the distance between neighbouring palladium layers, not the height of the conventional hexagonal cell, which contains three of them. The sharp hexagon lowers the bulk product by 5%. A rounded section of radius proportional to \(1+0.042\cos6\phi+0.007\cos12\phi\) lowers it by only about 2%. Diffuse sidewalls raise the resistivity of the circular model line by a factor of 2.4 at fixed \(\lambda\). Faceting changes this factor strongly. With the same \(\lambda\) and \(w\), a sharp hexagon gives 1.4 when the line runs along a facet normal and 3.4 when it runs towards a corner. The rounded section gives 1.7 and 3.0. Partly specular walls would raise it less. Real lines may also contain grain boundaries and defects, which are not sized here, and the wall effect depends on the direction of the line, so \(7.2\ \mathrm{\mu\Omega\,cm}\) is a result for the stated model, not a prediction for a fabricated line. The numerical output below lists the values to more digits.

## Computed values

```
INPUTS (rough typical values)
Fermi radius kF = 9.50 nm^-1
layer spacing c = 0.60 nm
in-plane resistivity = 3.00 microohm cm
effective mass = 1.50 electron masses
interlayer hopping t = 10.0 meV
temperature = 300 K
line width = 20.0 nm
MAIN RESULT
h/e^2 = 25812.81 ohm
resistivity * mean free path = 1.6303e-15 ohm m^2
the same = 163.03 microohm cm nm
mean free path = 54.34 nm
kF * mean free path = 516.3 (no unit)
carrier density = 23.940 nm^-3
carrier density by counting = 23.938 nm^-3
Fermi speed = 7.332e+05 m/s
relaxation time = 74.12 fs
CHECKS: conductivity from definition / formula (no unit)
parabolic band, zone integral = 0.9999477
linear band, zone integral = 1.0000000
counted density and relaxation time = 0.999941
FORWARD-PEAKED SCATTERING
exponent factor b in exp(b cos theta) = 2.0 (no unit)
distance between collisions = 10.00 nm
transport mean free path = 33.09 nm
path implied by solved conductivity = 33.09 nm
NEGLECTED EFFECTS
Fermi energy = 2.292 eV
thermal energy kT = 25.85 meV
thermal change of conductivity, formula = -5.230e-05 (no unit)
thermal change, zone integral = -5.233e-05 (no unit)
hopping change of conductivity, formula = -1.593e-04 (no unit)
hopping change, zone integral = -1.593e-04 (no unit)
hexagon / circle perimeter = 1.0501 (no unit)
hexagon product, formula = 155.25 microohm cm nm
hexagon product, zone integral = 155.26 microohm cm nm
line / bulk conductivity, formula = 0.4188 (no unit)
line / bulk conductivity, solved = 0.4188 (no unit)
line resistivity, diffuse walls = 7.16 microohm cm
```
